# Batch refinement in dynamic binary-collision simulation of high-dose implantation: test program

```python
"""Dynamic binary-collision implantation with composition and thickness updates.

Result under test: a frozen-target batch is an explicit Euler step in fluence.
Its bias is first order in fluence per batch h; Monte Carlo noise is separate.
Well-mixed dose bias: +(h/2) k F exp(-k F), F = fluence, k = removal rate.
Receding-surface profile bias: -(h/2) [f(x)-f(x+L)], f = range density,
L = total recession; dose bias: -(h/2) times the integral of f from 0 to L.
Well-mixed relative noise: sqrt(k w/2), w = fluence per pseudo-ion.
Internal units: nm, eV, atoms/nm^2. Species index: 0 = Si, 1 = As.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.special import ndtr

CHARGE = np.array([14.0, 33.0])
MASS = np.array([28.085, 74.922])
VOLUME = np.array([1 / 50.0, 1 / 46.0])      # rounded atomic volumes, nm^3
BINDING = np.array([4.7, 4.7])               # round model parameters, eV
DISPLACEMENT = 15.0                          # round model parameter, eV
SHALLOW = 1.5                                # weak recoils followed above this depth
WIDTH = 0.5
INITIAL_DEPTH = 20.0
FLUENCE = 200.0
ION_ENERGY = 1000.0
IONS = 1280

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9
BOHR = const.physical_constants["Bohr radius"][0] * 1e9
first, second = np.array([0, 0, 1, 1]), np.array([0, 1, 0, 1])
Z1, Z2, M1, M2 = CHARGE[first], CHARGE[second], MASS[first], MASS[second]
SCREEN = 0.8854 * BOHR / (Z1**0.23 + Z2**0.23)
REDUCE = SCREEN * M2 / ((M1 + M2) * Z1 * Z2 * COULOMB)
GAMMA = 4 * M1 * M2 / (M1 + M2)**2
MASS_RATIO = M1 / M2
ELECTRONIC = (8 * np.pi * COULOMB * BOHR * Z1**(7 / 6) * Z2
              / (Z1**(2 / 3) + Z2**(2 / 3))**1.5
              * np.sqrt(2 * const.e / (M1 * const.atomic_mass))
              / (const.alpha * const.c)).reshape(2, 2)

SCREEN_WEIGHT = (0.18175, 0.50986, 0.28022, 0.02817)
SCREEN_RATE = (3.19980, 0.94229, 0.40290, 0.20162)


def screening(r):
    return sum(c * np.exp(-k * r) for c, k in zip(SCREEN_WEIGHT, SCREEN_RATE))


def build_table(log_energy, impact):
    """sin^2(theta/2) from the classical scattering integral."""
    eps, b = np.exp(log_energy)[:, None], impact[None, :]
    low = np.full((len(log_energy), len(impact)), 1e-8)
    high = np.full_like(low, 60.0)
    for _ in range(60):
        mid = (low + high) / 2
        inside = 1 - screening(mid) / (mid * eps) - (b / mid)**2 < 0
        low, high = np.where(inside, mid, low), np.where(inside, high, mid)
    closest, nodes = high, 40
    total = np.zeros_like(closest)
    for u in np.cos((np.arange(nodes) + 0.5) * np.pi / (2 * nodes)):
        root = 1 - screening(closest / u) * u / (closest * eps) - (b * u / closest)**2
        total += np.sqrt((1 - u * u) / np.maximum(root, 1e-14))
    theta = np.pi - np.pi * b / (closest * nodes) * total
    return np.sin(theta / 2)**2


LOG_GRID = np.linspace(np.log(3e-6), np.log(0.1), 106)
B_GRID = np.linspace(0, 16, 161)
TABLE = build_table(LOG_GRID, B_GRID).ravel()
LOG_STEP, B_STEP = LOG_GRID[1] - LOG_GRID[0], B_GRID[1]


def scatter(eps, b):
    row = np.clip((np.log(eps) - LOG_GRID[0]) / LOG_STEP, 0, len(LOG_GRID) - 1.001)
    col = np.minimum(b / B_STEP, len(B_GRID) - 1.001)
    i, j = row.astype(int), col.astype(int)
    p, q, n = row - i, col - j, len(B_GRID)
    k = i * n + j
    return ((1 - p) * ((1 - q) * TABLE[k] + q * TABLE[k + 1])
            + p * ((1 - q) * TABLE[k + n] + q * TABLE[k + n + 1]))


def relayer(atoms, volumes, width):
    """Carry deficits to neighbours, then merge thin and split thick layers."""
    atoms = atoms.copy()
    deficit = -np.minimum(atoms, 0).sum()
    if deficit > 1e-12:
        last = len(atoms) - 1
        for j in range(last):
            debt = np.minimum(atoms[j], 0)
            atoms[j] -= debt
            atoms[j + 1] += debt
        for j in range(last, 0, -1):
            debt = np.minimum(atoms[j], 0)
            atoms[j] -= debt
            atoms[j - 1] += debt
    thickness = atoms @ volumes
    if np.all((thickness >= width / 2) & (thickness <= 1.5 * width)):
        return atoms, deficit
    rows, j = list(atoms), 0
    while j < len(rows):
        size = rows[j] @ volumes
        if size < width / 2 and len(rows) > 1:
            neighbour = j + 1 if j + 1 < len(rows) else j - 1
            rows[neighbour] = rows[neighbour] + rows[j]
            del rows[j]
        elif size > 1.5 * width:
            half = rows[j] / 2
            rows[j:j + 1] = [half, half]
        else:
            j += 1
    return np.array(rows), deficit


def cascade(atoms, ions, ion_energy, binding, displacement, rng):
    """Follow ions and recoils in one frozen target; return pseudo-atom tallies."""
    layers = len(atoms)
    totals, thickness = atoms.sum(axis=1), atoms @ VOLUME
    edges = np.cumsum(thickness)[:-1]
    arsenic = atoms[:, 1] / totals
    density = totals / thickness
    path = density**(-1 / 3)
    drag = path * density * (ELECTRONIC @ np.array([1 - arsenic, arsenic]))
    cutoff = binding.min()
    depth = -path[0] * rng.random(ions)
    cosine, energy = np.ones(ions), np.full(ions, float(ion_energy))
    species, mobile = np.ones(ions, int), np.ones(ions, bool)
    origin, birth = np.full(ions, -1), np.full(ions, -1.0)
    added, removed, weak_births = [], [], []
    reflected, sputtered = 0, np.zeros(2)
    while depth.size:
        layer = np.searchsorted(edges, depth)
        depth = depth + path[layer] * cosine
        energy = energy - drag[species, layer] * np.sqrt(energy)
        outside = depth < 0
        if outside.any():
            leaves = outside & (energy * cosine**2 > binding[species])
            recoil = leaves & (origin >= 0)
            reflected += int((leaves & (origin < 0)).sum())
            sputtered += np.bincount(species[recoil], minlength=2)
            removed.append(origin[recoil & ~mobile])
            weak_births.append(birth[recoil & ~mobile])
            depth = np.abs(depth)
            cosine = np.where(outside, -cosine, cosine)
            keep = ~leaves
            depth, cosine, energy = depth[keep], cosine[keep], energy[keep]
            species, mobile = species[keep], mobile[keep]
            origin, birth = origin[keep], birth[keep]
            if not depth.size:
                break
        layer = np.searchsorted(edges, depth)
        draw = rng.random((3, depth.size))
        partner = (draw[0] < arsenic[layer]).astype(int)
        pair = 2 * species + partner
        impact = path[layer] * np.sqrt(draw[1] / np.pi) / SCREEN[pair]
        half_sq = np.clip(scatter(energy * REDUCE[pair], impact), 0, 1)
        transfer = GAMMA[pair] * energy * half_sq
        ratio, cos_cm = MASS_RATIO[pair], 1 - 2 * half_sq
        cos_lab = (ratio + cos_cm) / np.sqrt(
            np.maximum(1 + ratio**2 + 2 * ratio * cos_cm, 1e-12))
        cos_lab = np.clip(cos_lab, -1, 1)
        side = np.sqrt(np.maximum(1 - cosine**2, 0)) * np.cos(2 * np.pi * draw[2])
        recoil_cos = np.clip(cosine * np.sqrt(half_sq)
                             - side * np.sqrt(1 - half_sq), -1, 1)
        cosine = np.clip(cosine * cos_lab + side * np.sqrt(1 - cos_lab**2), -1, 1)
        energy = energy - transfer
        strong = transfer > displacement
        born = (transfer > cutoff) & (strong | (depth < SHALLOW))
        alive = energy > cutoff
        site = 2 * layer + partner
        removed.append(site[born & strong])
        stopped = ~alive & mobile
        added.append(2 * layer[stopped] + species[stopped])
        birth = np.concatenate((birth[alive], depth[born]))
        depth = np.concatenate((depth[alive], depth[born]))
        cosine = np.concatenate((cosine[alive], recoil_cos[born]))
        energy = np.concatenate((energy[alive], transfer[born]))
        species = np.concatenate((species[alive], partner[born]))
        mobile = np.concatenate((mobile[alive], strong[born]))
        origin = np.concatenate((origin[alive], site[born]))
    gain = np.bincount(np.concatenate(added), minlength=2 * layers)
    loss = np.bincount(np.concatenate(removed), minlength=2 * layers)
    births = np.concatenate(weak_births) if weak_births else np.array([])
    return (gain - loss).reshape(layers, 2), reflected, sputtered, births


def fresh_target():
    atoms = np.zeros((round(INITIAL_DEPTH / WIDTH), 2))
    atoms[:, 0] = WIDTH / VOLUME[0]
    return atoms


def implant(batches, seed, ion_energy=ION_ENERGY, binding=BINDING,
            displacement=DISPLACEMENT):
    rng, atoms = np.random.default_rng(seed), fresh_target()
    start, weight = atoms.sum(axis=0), FLUENCE / IONS
    lost, reflected, repaired, history = np.zeros(2), 0, 0.0, []
    for _ in range(batches):
        change, back, out, _ = cascade(atoms, IONS // batches, ion_energy,
                                       binding, displacement, rng)
        atoms, deficit = relayer(atoms + weight * change, VOLUME, WIDTH)
        lost += out
        reflected += back
        repaired += deficit
        history.append(out[1])
    expected = start - weight * lost + np.array([0, FLUENCE - weight * reflected])
    assert np.allclose(atoms.sum(axis=0), expected, atol=1e-7)
    assert atoms.min() > -1e-8
    recession = INITIAL_DEPTH - (atoms @ VOLUME).sum()
    balance = (start - expected) @ VOLUME
    assert abs(recession - balance) < 1e-8
    tail = max(1, batches // 4)
    return dict(atoms=atoms, dose=atoms[:, 1].sum(), recession=recession,
                silicon=weight * lost[0], repaired=repaired,
                end_yield=sum(history[-tail:]) / (tail * IONS / batches))


def profile(atoms):
    edges = np.r_[0, np.cumsum(atoms @ VOLUME)]
    cumulative = np.r_[0, np.cumsum(atoms[:, 1])]
    return np.diff(np.interp(np.arange(0, 14.01, 0.5), edges, cumulative)) / 0.5


# Scattering table against a directly integrated trajectory.
test_eps, test_b = 0.0107, 2.03


def motion(_, state):
    x, y, vx, vy = state
    r = np.hypot(x, y)
    slope = -sum(c * k * np.exp(-k * r) for c, k in zip(SCREEN_WEIGHT, SCREEN_RATE))
    force = -(slope / r - screening(r) / r**2) / test_eps
    return [vx, vy, force * x / (2 * r), force * y / (2 * r)]


orbit = solve_ivp(motion, (0, 170), [-80, test_b, 1, 0], rtol=1e-9, atol=1e-10)
orbit_angle = abs(np.arctan2(orbit.y[3, -1], orbit.y[2, -1]))
table_angle = 2 * np.arcsin(np.sqrt(scatter(np.array([test_eps]),
                                             np.array([test_b]))[0]))
assert abs(orbit_angle - table_angle) < 0.01

# Nuclear stopping integral against the standard fit, itself good to a few percent.
b_fine, stopping_errors = np.linspace(0, 15.98, 1600), []
for eps in (0.005, 0.01, 0.03):
    integral = eps * trapezoid(2 * b_fine * scatter(np.full(1600, eps), b_fine), b_fine)
    fit = np.log(1 + 1.1383 * eps) / (2 * (eps + 0.01321 * eps**0.21226
                                         + 0.19593 * np.sqrt(eps)))
    stopping_errors.append(abs(integral / fit - 1))
assert max(stopping_errors) < 0.12

# Receding-surface limit: deterministic deposition through the real layer routine.
RECESSION, MEAN, SPREAD = 4.0, 3.5, 1.5


def range_cdf(x):
    zero = ndtr(-MEAN / SPREAD)
    return (ndtr((x - MEAN) / SPREAD) - zero) / (1 - zero)


def receding(batches):
    atoms = np.zeros((80, 2))
    atoms[:, 0] = 12.5
    volumes = np.array([0.02, 0.0])
    for _ in range(batches):
        edges = np.r_[0, np.cumsum(atoms @ volumes)]
        escaping = atoms[0] / atoms[0, 0] * RECESSION / 0.02 / batches
        atoms[:, 1] += np.diff(range_cdf(edges)) / batches
        atoms[0] -= escaping
        atoms, _ = relayer(atoms, volumes, 0.25)
    return atoms


coarse, fine = receding(40), receding(1280)
step_change = 1 / 40 - 1 / 1280
layer_edges = np.linspace(1, 16, 61)
predicted_profile = -step_change / 2 * (np.diff(range_cdf(layer_edges))
                                        - np.diff(range_cdf(layer_edges + RECESSION)))
measured_profile = coarse[-60:, 1] - fine[-60:, 1]
profile_formula_error = (np.max(np.abs(measured_profile - predicted_profile))
                         / np.max(np.abs(predicted_profile)))
assert profile_formula_error < 0.05
receding_bias = coarse[:, 1].sum() - fine[:, 1].sum()
receding_prediction = -step_change / 2 * range_cdf(RECESSION)
assert abs(receding_bias / receding_prediction - 1) < 0.30   # finite-layer merging
continuum_dose = quad(lambda s: 1 - range_cdf(RECESSION * s), 0, 1)[0]
assert abs(fine[:, 1].sum() / continuum_dose - 1) < 0.02

# Well-mixed limit: deterministic bias and stochastic noise.
removal = 1.5
retained = 0.0
for _ in range(320):
    retained += (1 - removal * retained) / 320
mixed_bias = retained - (1 - np.exp(-removal)) / removal
mixed_prediction = removal * np.exp(-removal) / (2 * 320)
assert abs(mixed_bias / mixed_prediction - 1) < 0.02
noise_rng, noise = np.random.default_rng(71), []
for count in (40, 320):
    population = np.zeros(4000)
    for _ in range(count):
        population += IONS / count - noise_rng.poisson(removal / count * population)
    noise.append(population.std() / population.mean())
noise_prediction = np.sqrt(removal / IONS / 2)
assert max(abs(np.array(noise) / noise_prediction - 1)) < 0.08

# Static target: range, reflection and yield before any composition change.
static_ions = 2560
static_change, static_back, static_out, births = cascade(
    fresh_target(), static_ions, ION_ENERGY, BINDING, DISPLACEMENT,
    np.random.default_rng(5))
centres = (np.arange(len(static_change)) + 0.5) * WIDTH
stopped_as = static_change[:, 1]
mean_range = stopped_as @ centres / stopped_as.sum()
straggle = np.sqrt(stopped_as @ (centres - mean_range)**2 / stopped_as.sum())
deep_weak = np.mean(births > 1.0)
assert deep_weak < 0.03

# Batch refinement at fixed number of pseudo-ions, with independent repeats.
levels, repeats = (2, 8, 32), 3
runs = {m: [implant(m, 1000 * m + r) for r in range(repeats)] for m in levels}
profiles = {m: np.array([profile(run["atoms"]) for run in runs[m]]) for m in levels}
mean_profile = {m: profiles[m].mean(axis=0) for m in levels}
dose = {m: np.mean([run["dose"] for run in runs[m]]) for m in levels}
pooled = np.sqrt(np.mean([np.var([run["dose"] for run in runs[m]], ddof=1)
                          for m in levels]))
distance = {m: 0.5 * np.abs(mean_profile[m] - mean_profile[32]).sum() / dose[32]
            for m in levels}
profile_noise = (0.5 * profiles[32].std(axis=0, ddof=1).sum()
                 / np.sqrt(repeats) / dose[32])
assert distance[2] > 1.5 * distance[8]
assert max(run["atoms"][-1, 1] / run["atoms"][-1].sum()
           for m in levels for run in runs[m]) < 0.01
end_yield = np.mean([run["end_yield"] for run in runs[32]])
mixed_noise_estimate = np.sqrt(FLUENCE / IONS * end_yield / (2 * dose[32]))

# Model sensitivities and simple sizes of omitted effects.
weak_as = implant(32, 91, binding=np.array([4.7, 2.35]))
slow_ion = implant(32, 92, ion_energy=500.0)
easy_move = implant(32, 93, displacement=8.0)
ion_flux = 1e-3 / const.e                     # rough current density, 1 mA/cm^2
overlap_time = 1 / (ion_flux * np.pi * (mean_range * 1e-7)**2)
hydrogen_share = 2 * 1.008 / (MASS[1] + 2 * 1.008)
amorphous_share = 1e14 / (FLUENCE * 1e14)     # rough amorphization fluence

print(f"Ion energy: {ION_ENERGY:.0f} eV; fluence: {FLUENCE/10:.1f} x1e15 cm^-2")
print(f"Pseudo-ions per run: {IONS}; repeats: {repeats}; layer width: {WIDTH} nm")
print(f"Surface binding Si, As: {BINDING[0]}, {BINDING[1]} eV")
print(f"Displacement energy: {DISPLACEMENT} eV")
print(f"Atomic densities Si, As: {1/VOLUME[0]:.0f}, {1/VOLUME[1]:.0f} nm^-3")
print(f"Test scattering angle, trajectory/table: {orbit_angle:.4f}/{table_angle:.4f} rad")
print(f"Largest stopping-fit difference: {100*max(stopping_errors):.1f} %")
print(f"Static mean range, straggle: {mean_range:.2f}, {straggle:.2f} nm")
print(f"Static Si yield: {static_out[0]/static_ions:.3f} atoms/ion")
print(f"Static ion reflection: {100*static_back/static_ions:.2f} %")
print(f"Weak-recoil escapes born deeper than 1 nm: {100*deep_weak:.2f} %")
print(f"One-batch retained dose: {FLUENCE/10*(1-static_back/static_ions):.2f} x1e15 cm^-2")
for m in levels:
    print(f"{m} batches: fluence per batch {FLUENCE/m/10:.3f} x1e15 cm^-2")
    print(f"  retained dose {dose[m]/10:.2f} x1e15 cm^-2")
    print(f"  profile distance from 32 batches {100*distance[m]:.1f} % of dose")
    print(f"  deficit repair {np.mean([r['repaired'] for r in runs[m]])/10:.2f} x1e15 cm^-2")
print(f"Pooled dose scatter, one run: {pooled/10:.3f} x1e15 cm^-2")
print(f"Standard error of a mean dose: {pooled/np.sqrt(repeats)/10:.3f} x1e15 cm^-2")
print(f"Noise scale of finest mean profile: {100*profile_noise:.1f} % of dose")
print(f"Final-quarter As yield, 32 batches: {end_yield:.3f} atoms/ion")
print(f"Well-mixed estimate of one-run noise: {100*mixed_noise_estimate:.2f} %")
print(f"Net recession, 32 batches: {np.mean([r['recession'] for r in runs[32]]):.2f} nm")
print(f"Sputtered Si, 32 batches: {np.mean([r['silicon'] for r in runs[32]])/10:.2f} x1e15 cm^-2")
print("As concentration (1e21 cm^-3), for 2 / 8 / 32 batches:")
for j in (0, 2, 4, 6, 8, 12, 16):
    values = " / ".join(f"{mean_profile[m][j]:.2f}" for m in levels)
    print(f"  depth {0.5*j+0.25:.2f} nm: {values}")
print(f"Receding limit dose bias, run/formula: {receding_bias:.5f}/{receding_prediction:.5f} of fluence")
print(f"Receding profile-formula error: {100*profile_formula_error:.2f} % of peak bias")
print(f"Receding dose, layers/continuum: {fine[:,1].sum():.4f}/{continuum_dose:.4f} of fluence")
print(f"Mixed limit dose bias, run/formula: {mixed_bias:.6f}/{mixed_prediction:.6f} of fluence")
print(f"Mixed noise, 40/320 batches/formula: {100*noise[0]:.2f}/{100*noise[1]:.2f}/{100*noise_prediction:.2f} %")
print(f"Dose with As binding and tracking cutoff 2.35 eV: {weak_as['dose']/10:.2f} x1e15 cm^-2")
print(f"Dose with ion energy 500 eV: {slow_ion['dose']/10:.2f} x1e15 cm^-2")
print(f"Dose with displacement energy 8 eV: {easy_move['dose']/10:.2f} x1e15 cm^-2")
print(f"Cascade overlap time at rough 1 mA/cm^2: {1000*overlap_time:.2f} ms")
print(f"Rough amorphization share of fluence: {100*amorphous_share:.1f} %")
print(f"Hydrogen energy share in an AsH2 ion: {100*hydrogen_share:.1f} %")
print(f"As supplied by a 10 % neutral flux: {0.1*FLUENCE/10:.1f} x1e15 cm^-2")
print("verified")
```

Running it gives:

```
Ion energy: 1000 eV; fluence: 20.0 x1e15 cm^-2
Pseudo-ions per run: 1280; repeats: 3; layer width: 0.5 nm
Surface binding Si, As: 4.7, 4.7 eV
Displacement energy: 15.0 eV
Atomic densities Si, As: 50, 46 nm^-3
Test scattering angle, trajectory/table: 2.0559/2.0556 rad
Largest stopping-fit difference: 0.1 %
Static mean range, straggle: 3.40, 1.09 nm
Static Si yield: 0.444 atoms/ion
Static ion reflection: 0.00 %
Weak-recoil escapes born deeper than 1 nm: 0.00 %
One-batch retained dose: 20.00 x1e15 cm^-2
2 batches: fluence per batch 10.000 x1e15 cm^-2
  retained dose 10.81 x1e15 cm^-2
  profile distance from 32 batches 63.1 % of dose
  deficit repair 80.65 x1e15 cm^-2
8 batches: fluence per batch 2.500 x1e15 cm^-2
  retained dose 14.82 x1e15 cm^-2
  profile distance from 32 batches 22.6 % of dose
  deficit repair 12.85 x1e15 cm^-2
32 batches: fluence per batch 0.625 x1e15 cm^-2
  retained dose 17.49 x1e15 cm^-2
  profile distance from 32 batches 0.0 % of dose
  deficit repair 0.01 x1e15 cm^-2
Pooled dose scatter, one run: 0.522 x1e15 cm^-2
Standard error of a mean dose: 0.301 x1e15 cm^-2
Noise scale of finest mean profile: 5.5 % of dose
Final-quarter As yield, 32 batches: 0.292 atoms/ion
Well-mixed estimate of one-run noise: 1.14 %
Net recession, 32 batches: -2.00 nm
Sputtered Si, 32 batches: 9.00 x1e15 cm^-2
As concentration (1e21 cm^-3), for 2 / 8 / 32 batches:
  depth 0.25 nm: 0.00 / 31.63 / 26.77
  depth 1.25 nm: 21.75 / 30.75 / 31.76
  depth 2.25 nm: 46.00 / 22.53 / 31.07
  depth 3.25 nm: 12.31 / 23.78 / 30.46
  depth 4.25 nm: 7.70 / 17.83 / 26.55
  depth 6.25 nm: 2.93 / 7.87 / 11.87
  depth 8.25 nm: 0.69 / 1.17 / 1.07
Receding limit dose bias, run/formula: -0.00698/-0.00759 of fluence
Receding profile-formula error: 1.28 % of peak bias
Receding dose, layers/continuum: 0.7866/0.7886 of fluence
Mixed limit dose bias, run/formula: 0.000524/0.000523 of fluence
Mixed noise, 40/320 batches/formula: 2.43/2.40/2.42 %
Dose with As binding and tracking cutoff 2.35 eV: 15.92 x1e15 cm^-2
Dose with ion energy 500 eV: 18.50 x1e15 cm^-2
Dose with displacement energy 8 eV: 17.08 x1e15 cm^-2
Cascade overlap time at rough 1 mA/cm^2: 0.44 ms
Rough amorphization share of fluence: 0.5 %
Hydrogen energy share in an AsH2 ion: 2.6 %
As supplied by a 10 % neutral flux: 2.0 x1e15 cm^-2
verified
```
